# Weibull breakdown: characteristic lifetime and the 0.01 percent failure time: test program

```python
"""
Result under test: for Weibull breakdown statistics
    F(t) = 1 - exp(-(t/eta)**beta)
the ratio of characteristic lifetime eta to the time t_p at which a
fraction p has failed is R = (-ln(1-p))**(-1/beta).
Here beta = 1.5 and p = 0.01 percent.

beta: Weibull slope; eta: time at which F = 1 - 1/e
Column model: N columns of n cells; a cell is defective by time t with
probability (t/tau)**alpha. A column fails when all its cells are
defective; a device fails with its first column. Times are in units of tau.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

percent_failed = 0.01
p = percent_failed / 100.0
beta = 1.5
p_char = 1.0 - np.exp(-1.0)


def ratio_formula(slope, fraction):
    return (-np.log1p(-fraction)) ** (-1.0 / slope)


def failed_from_hazard(t, slope):
    """Failed fraction from the integrated hazard, with eta = 1."""
    total = quad(lambda s: slope * s ** (slope - 1.0), 0.0, t,
                 epsabs=0.0, epsrel=1e-10, limit=200)[0]
    return -np.expm1(-total)


def time_from_hazard(fraction, slope):
    log_t = brentq(lambda x: failed_from_hazard(np.exp(x), slope) - fraction,
                   -12.0, 2.0, xtol=1e-12)
    return np.exp(log_t)


def ratio_from_hazard(slope):
    return time_from_hazard(p_char, slope) / time_from_hazard(p, slope)


# Closed ratio against integration of the hazard and root finding
R = ratio_formula(beta, p)
numerical = {b: ratio_from_hazard(b) for b in (1.4, 1.5, 1.6)}
for slope, value in numerical.items():
    assert abs(value / ratio_formula(slope, p) - 1.0) < 1e-7

# Error of the small-fraction estimate
R_small = p ** (-1.0 / beta)
small_error = R_small / numerical[1.5] - 1.0
assert abs(small_error / (p / (2.0 * beta)) - 1.0) < 1e-2

# Median and mean, in units of eta
median = np.log(2.0) ** (1.0 / beta)
mean = gamma(1.0 + 1.0 / beta)
assert abs(time_from_hazard(0.5, beta) / median - 1.0) < 1e-7
mean_numerical = quad(lambda t: 1.0 - failed_from_hazard(t, beta),
                      0.0, 12.0, epsabs=1e-8, epsrel=1e-8)[0]
assert abs(mean_numerical / mean - 1.0) < 1e-6

# Sensitivity of the ratio to the slope
step = 1e-3
sensitivity = (np.log(ratio_from_hazard(beta * np.exp(step)))
               - np.log(ratio_from_hazard(beta * np.exp(-step)))) / (2 * step)
assert abs(sensitivity + np.log(R)) < 1e-4

# Column model with round parameters
thickness = 30.0
cell_edge = 10.0
gate_side = 10000.0
alpha = 0.5
n_cells = int(round(thickness / cell_edge))
n_columns = int(round((gate_side / cell_edge) ** 2))


def failed_columns(t, columns):
    cell_probability = t ** alpha
    return -np.expm1(columns * np.log1p(-cell_probability ** n_cells))


def time_columns(fraction, columns):
    log_t = brentq(lambda x: failed_columns(np.exp(x), columns) - fraction,
                   -40.0, -1e-6, xtol=1e-14)
    return np.exp(log_t)


# Random cell failure times against the column formula
rng = np.random.default_rng(12345)
devices, small_columns = 20000, 100
lifetimes = []
for batch in range(10):
    u = rng.random((devices // 10, small_columns, n_cells))
    cell_times = u ** (1.0 / alpha)
    lifetimes.append(cell_times.max(axis=2).min(axis=1))
lifetimes = np.concatenate(lifetimes)
sampled = []
for level in (0.01, 0.10, p_char):
    t_level = time_columns(level, small_columns)
    fraction = np.mean(lifetimes <= t_level)
    sigma = np.sqrt(level * (1.0 - level) / devices)
    assert abs(fraction - level) < 4.5 * sigma
    sampled.append((level, fraction, sigma))

# Slope, characteristic time and ratio in the large column model
eta_col = time_columns(p_char, n_columns)
tp_col = time_columns(p, n_columns)
R_col = eta_col / tp_col


def weibit(log_t):
    return np.log(-np.log1p(-failed_columns(np.exp(log_t), n_columns)))


h = 1e-3
slope_tail = (weibit(np.log(tp_col) + h) - weibit(np.log(tp_col) - h)) / (2*h)
assert abs(slope_tail - beta) < 1e-6
assert abs(eta_col / n_columns ** (-1.0 / beta) - 1.0) < 1e-6
assert abs(R_col / R - 1.0) < 1e-6

# First finite-size correction, where it is large enough to matter
y = -np.log1p(-p)
R_100 = time_columns(p_char, 100) / time_columns(p, 100)
shift_100 = R_100 / R - 1.0
shift_formula = -(1.0 - y) / (2.0 * 100 * beta)
# neglected terms are of order 1/N**2, about 1e-5 here
assert abs(shift_100 - shift_formula) < 2e-5

# Fourfold area: both times fall, their ratio stays
eta_4 = time_columns(p_char, 4 * n_columns)
tp_4 = time_columns(p, 4 * n_columns)
assert abs(eta_4 / eta_col / 4.0 ** (-1.0 / beta) - 1.0) < 1e-6
assert abs((eta_4 / tp_4) / R_col - 1.0) < 1e-6

print(f"Weibull slope beta = {beta:.1f} (dimensionless)")
print(f"failed fraction p = {percent_failed:.2f} percent = {p:.1e}")
print(f"failed fraction at eta = {100 * p_char:.2f} percent")
print(f"-ln(1-p) = {y:.8e} (dimensionless)")
print(f"W(p) = ln(-ln(1-p)) = {np.log(y):.5f} (dimensionless)")
print(f"ln R = {np.log(R):.5f} (dimensionless)")
print(f"R = eta/t_p, formula = {R:.3f} (dimensionless)")
print(f"R from integrated hazard = {numerical[1.5]:.3f} (dimensionless)")
print(f"t_p/eta = {1.0 / R:.6e} (dimensionless)")
print(f"small-p estimate of R = {R_small:.3f} (dimensionless)")
print(f"relative error of estimate = {small_error:.3e}")
print(f"median/eta = {median:.5f}, median/t_p = {median * R:.2f}")
print(f"mean/eta = {mean:.5f}, mean/t_p = {mean * R:.2f}")
print(f"R at slope 1.4 = {numerical[1.4]:.2f} (dimensionless)")
print(f"R at slope 1.6 = {numerical[1.6]:.2f} (dimensionless)")
print(f"d ln R/d ln beta, numerical = {sensitivity:.4f}")
print(f"film thickness = {thickness:.0f} angstrom")
print(f"cell edge = {cell_edge:.0f} angstrom")
print(f"gate side = {gate_side:.0f} angstrom")
print(f"cells per column n = {n_cells}, exponent alpha = {alpha:.1f}")
print(f"number of columns N = {n_columns}")
print(f"column model: eta = {eta_col:.5e} tau")
print(f"column model: t_p = {tp_col:.5e} tau")
print(f"column model: eta/t_p = {R_col:.3f} (dimensionless)")
print(f"column model: slope at t_p = {slope_tail:.6f}")
print(f"relative shift of R at large N = {R_col / R - 1.0:.2e}")
print(f"N = 100: R = {R_100:.3f}, relative shift = {shift_100:.5f}")
print(f"N = 100: first-order relative shift = {shift_formula:.5f}")
print(f"fourfold area: eta factor = {eta_4 / eta_col:.5f}")
print(f"fourfold area: t_p factor = {tp_4 / tp_col:.5f}")
print(f"fourfold area: eta/t_p = {eta_4 / tp_4:.3f}")
print(f"sampled devices = {devices}, columns each = {small_columns}")
for level, fraction, sigma in sampled:
    print(f"failed fraction: formula {level:.4f}, sampled {fraction:.4f}, "
          f"standard error {sigma:.4f}")
print("OK")
```

It prints:

```
Weibull slope beta = 1.5 (dimensionless)
failed fraction p = 0.01 percent = 1.0e-04
failed fraction at eta = 63.21 percent
-ln(1-p) = 1.00005000e-04 (dimensionless)
W(p) = ln(-ln(1-p)) = -9.21029 (dimensionless)
ln R = 6.14019 (dimensionless)
R = eta/t_p, formula = 464.143 (dimensionless)
R from integrated hazard = 464.143 (dimensionless)
t_p/eta = 2.154507e-03 (dimensionless)
small-p estimate of R = 464.159 (dimensionless)
relative error of estimate = 3.334e-05
median/eta = 0.78322, median/t_p = 363.53
mean/eta = 0.90275, mean/t_p = 419.00
R at slope 1.4 = 719.66 (dimensionless)
R at slope 1.6 = 316.22 (dimensionless)
d ln R/d ln beta, numerical = -6.1402
film thickness = 30 angstrom
cell edge = 10 angstrom
gate side = 10000 angstrom
cells per column n = 3, exponent alpha = 0.5
number of columns N = 1000000
column model: eta = 1.00000e-04 tau
column model: t_p = 2.15451e-07 tau
column model: eta/t_p = 464.143 (dimensionless)
column model: slope at t_p = 1.500000
relative shift of R at large N = -3.33e-07
N = 100: R = 462.600, relative shift = -0.00332
N = 100: first-order relative shift = -0.00333
fourfold area: eta factor = 0.39685
fourfold area: t_p factor = 0.39685
fourfold area: eta/t_p = 464.143
sampled devices = 20000, columns each = 100
failed fraction: formula 0.0100, sampled 0.0103, standard error 0.0007
failed fraction: formula 0.1000, sampled 0.1016, standard error 0.0021
failed fraction: formula 0.6321, sampled 0.6304, standard error 0.0034
OK
```
